# Why Series Resistance Can Favour Soft Dielectric Breakdown

**Q.** I stress two identical high-k gates at the same source voltage, one wired directly and one through a resistor. Why might the first be destroyed while the second merely leaks?

**A.** As a leakage path becomes more conductive, the resistor takes voltage away from it. Beyond a certain conductance, further growth therefore lowers the heating instead of raising it. If the largest heating on the way is too small to restructure the path, the breakdown stays soft.

I use "hard" for a filament that reaches a restructuring temperature \(T_c\), and "soft" for one that keeps growing below it. This is a thermal definition; a classification by measured leakage can differ.

**Q.** Where does the largest heating come from?

**A.** Let the source voltage be \(V_0\), the series resistance \(R_s\) and the filament voltage \(v\). Suppose that the filament carries all the current and that the gate capacitance has time to follow. The current is then \((V_0-v)/R_s\), and the filament power is

\[
P=\frac{v(V_0-v)}{R_s}
=\frac{V_0^2}{4R_s}-\frac{(v-V_0/2)^2}{R_s}.
\]

The last term cannot raise the power, so

\[
P\le P_{\max}=\frac{V_0^2}{4R_s},
\]

with equality at \(v=V_0/2\). No current–voltage law of the filament was used, so the limit also covers a nonlinear one.

For an ohmic filament of conductance \(G\), write \(x=GR_s\). Current continuity, \(Gv=(V_0-v)/R_s\), gives

\[
v=\frac{V_0}{1+x},\qquad P=Gv^2=\frac{GV_0^2}{(1+x)^2}.
\]

Differentiating the product at fixed \(V_0\) and \(R_s\),

\[
\frac{dP}{dG}=\frac{V_0^2}{(1+x)^2}-\frac{2GR_sV_0^2}{(1+x)^3}
=V_0^2\frac{1-x}{(1+x)^3}.
\]

Growth raises the power while \(G<1/R_s\) and lowers it afterwards. Without the resistor, \(P=GV_0^2\) rises without limit. In the opposite limit, \(x\gg1\), the current is nearly fixed at \(V_0/R_s\), and \(P\approx V_0^2/(GR_s^2)\) falls as the filament grows.

**Q.** How large must the resistor be?

**A.** Take a constant thermal resistance \(\Theta\), so that \(T=T_0+\Theta P\), where \(T_0\) is the ambient temperature. Restructuring needs the power \(P_c=(T_c-T_0)/\Theta\). It is out of reach if \(P_{\max}<P_c\), that is, if

\[
R_s>R_c=\frac{V_0^2}{4P_c}=\frac{\Theta V_0^2}{4(T_c-T_0)}.
\]

For an example I choose \(V_0=2\) V, \(T_0=400\) K, \(T_c=1400\) K and \(\Theta=5\times10^6\) K/W. Then \(P_c=1000/(5\times10^6)\) W \(=200\) µW, and \(R_c=4/(4\times200\times10^{-6})\) Ω \(=5\) kΩ.

Below \(R_c\), the filament becomes hard if it grows far enough. Setting \(P=P_c\) and using \(V_0^2=4R_cP_c\) and \(G=x/R_s\),

\[
(1+x)^2=\frac{4R_c}{R_s}x
\quad\Rightarrow\quad
x^2-2ax+1=0,\qquad a=\frac{2R_c}{R_s}-1.
\]

A growing filament meets the smaller root first, \(x=a-\sqrt{a^2-1}\). For 1 kΩ, \(a=9\) and \(x=0.0557\), so \(G=55.7\) µS. With no resistor the condition is \(G=P_c/V_0^2=50\) µS. A small resistor only moves the point of failure.

**Q.** That says what can be reached. What makes the filament grow?

**A.** I assume thermally activated growth over a barrier that the filament voltage lowers:

\[
\frac{dG}{dt}=r=g_0\exp\left[\frac{E_a-\alpha V_0}{kT_0}-\frac{E_a-\alpha v}{kT}\right].
\]

Here \(E_a=1\) eV is the barrier, \(\alpha=0.25\) eV/V its lowering per volt, and \(k\) is Boltzmann's constant in eV/K. The rate equals \(g_0=0.01\) µS/s at the start, where \(G=0\), \(v=V_0\) and \(T=T_0\).

Without a resistor, \(v\) stays at \(V_0\). Define \(u=\Theta GV_0^2/T_0\) and \(\varepsilon=kT_0/(E_a-\alpha V_0)\). Since \(T=T_0(1+u)\), the exponent becomes \([1-1/(1+u)]/\varepsilon=u/[\varepsilon(1+u)]\). The time to reach \(T_c\) is \(\int dG/r\). With \(s=u/(1+u)\), so that \(du=ds/(1-s)^2\),

\[
t_h=\frac{T_0}{g_0\Theta V_0^2}\int_0^{s_c}\frac{e^{-s/\varepsilon}}{(1-s)^2}\,ds,
\qquad s_c=1-\frac{T_0}{T_c}.
\]

For \(\varepsilon\ll s_c\) the integral comes from small \(s\). I expand \((1-s)^{-2}=1+2s+3s^2+4s^3+\dots\) and extend each term to infinity, using \(\int_0^\infty s^ne^{-s/\varepsilon}ds=n!\,\varepsilon^{n+1}\). This gives the asymptotic result

\[
t_h\approx\frac{1+2\varepsilon+6\varepsilon^2+24\varepsilon^3}{g_0\beta},
\qquad
\beta=\frac{(E_a-\alpha V_0)\Theta V_0^2}{kT_0^2}.
\]

In the example \(1/\beta=1.379\) µS and \(\varepsilon=0.0689\). The leading time is \(1.379/0.01\approx138\) s and the series gives 162 s; direct integration of the growth law gives 162.5 s. Without heating, the same 50 µS would take \(50/0.01=5000\) s. The early conductance gain sets the clock, because each gain heats the filament and speeds up the next.

**Q.** Does the resistor slow growth from the beginning?

**A.** It lowers the rate at every \(G>0\), but growth may still accelerate. Differentiate \(\ln r\), with primes denoting \(d/dG\):

\[
\frac{d\ln r}{dG}=\frac{\alpha v'}{kT}
+\frac{(E_a-\alpha v)\Theta P'}{kT^2},
\qquad v'=-\frac{V_0R_s}{(1+x)^2}.
\]

The first term is the loss of drive, the second the effect of heating. Insert \(v'\) and \(P'\), then multiply by the positive factor \(kT(1+x)^2/V_0\). The slope has the sign of

\[
F(x)-\alpha R_s,\qquad
F(x)=\frac{(E_a-\alpha v)\Theta V_0}{T}\,\frac{1-x}{1+x}.
\]

At \(x=0\), growth accelerates if

\[
R_s<R_*=\frac{\Theta V_0(E_a-\alpha V_0)}{\alpha T_0}.
\]

The example gives \(R_*=5\times10^6\times2\times0.5/(0.25\times400)\) Ω \(=50\) kΩ.

To see what follows, take \(x<1\), where

\[
\frac{d\ln F}{dx}=
\frac{\alpha V_0}{(1+x)[E_a(1+x)-\alpha V_0]}
-\frac{2}{(1-x)(1+x)}-\frac{1}{T}\frac{dT}{dx}.
\]

Here \(dT/dx>0\). The first two terms add to a negative number if \(\alpha V_0(3-x)<2E_a(1+x)\). This is hardest to satisfy at \(x=0\), so \(\alpha V_0<2E_a/3\) is sufficient, and the example has \(0.5<0.667\) eV. Then \(F\) falls steadily to zero at \(x=1\) and is negative beyond. For \(R_s<R_*\) the rate has one maximum, before \(G=1/R_s\); for \(R_s>R_*\) it falls throughout.

\(R_*\) is not the hard-breakdown threshold. Between 5 and 50 kΩ, growth first accelerates and yet cannot reach \(T_c\).

**Q.** What happens on the two sides of these thresholds?

**A.** With all other parameters fixed, integration of the growth law for up to ten years gives:

- 1 kΩ: hard after 168 s, at 55.7 µS.
- 4.5 kΩ: hard after 193 s, at 115 µS.
- 5.5 kΩ: soft, with a highest temperature of 1309 K.
- 20 kΩ: soft, with a highest temperature of 650 K.
- 100 kΩ: soft, with a highest temperature of 450 K.

The 5.5 kΩ case needs care. After one hour its conductance is about 1110 µS, far above the conductance at which the unprotected filament became hard. It is soft in the thermal sense, but a test based on low filament resistance could well call it hard. The resistor has excluded the restructuring temperature, not a large conductance.

**Q.** Follow the 20 kΩ filament for me.

**A.** Its power limit is \(4/(4\times20\,000)\) W \(=50\) µW, hence the highest temperature \(400+5\times10^6\times50\times10^{-6}=650\) K. Its history is:

| Time | \(G\) (µS) | \(v\) (V) | \(T\) (K) | \(r/g_0\) |
|---|---|---|---|---|
| 162.5 s | 2.5 | 1.90 | 445 | 2.4 |
| 1 h | 84 | 0.75 | 634 | 0.69 |
| 1 day | 169 | 0.46 | 576 | 0.036 |
| 10 years | 736 | 0.13 | 460 | \(4.8\times10^{-5}\) |

The first row is the moment at which the unprotected filament reaches \(T_c\). The protected one already lags far behind, although its voltage has hardly fallen. At \(G=0\) the slope of \(\ln r\) is \(\beta(1-R_s/R_*)\), here \(0.6\beta\). Since \(P'(0)=V_0^2\) whatever the resistor, this initial reduction comes from the loss of drive. Growth is fastest at 18 µS, where \(r/g_0=8.7\). The power peaks later, at \(1/R_s=50\) µS.

**Q.** So which matters more, the lower drive or the limited heating?

**A.** Both slow the growth, but only the limited heating excludes hard breakdown. Compare growth rates at \(G=50\) µS, switching each effect on separately in the rate law:

- Neither effect (2 V, 1400 K): \(r/g_0=3.2\times10^4\).
- Lower drive only (1 V, 1400 K): \(4.0\times10^3\).
- Limited heating only (2 V, 650 K): 265.
- Both (1 V, 650 K): 3.05.

With lower drive only, the heating is calculated as if the full 2 V remained on the filament. It then still reaches \(T_c\), after 280 s instead of 162.5 s. With limited heating only, it cannot pass 650 K. The lower drive alone therefore delays hard breakdown without preventing it. At 50 µS the limited heating also slows growth more than the lower drive does. Below about 17 µS the order is reversed, and with limited heating only the filament reaches 50 µS after 208 s, sooner than the 280 s with lower drive only.

The effects do not simply multiply. The loss of drive divides the rate by \(\exp(\alpha\Delta v/kT)\), which is larger in a cooler filament: about 87 at 650 K, but 8 at 1400 K.

**Q.** Does the soft filament ever stop growing?

**A.** Not in this model. It even retains a small growth rate as \(v\to0\), because reverse events have been left out. Suppose that forward and reverse events have the same prefactor and the same barrier at zero voltage, and that the voltage raises the reverse barrier by as much as it lowers the forward one. The reverse-to-forward ratio is then \(\exp(-2\alpha v/kT)\). That is \(1.3\times10^{-4}\) at the power peak and 0.20 after ten years. Including reverse events changes the final conductance from 736 to 712 µS, so the slow growth is not produced by their omission.

Nor is the filament safe once the resistor is removed. After one hour, restoring 2 V directly across it would give \(83.8\times2^2\approx335\) µW, above the 200 µW needed for hard breakdown. Softness here belongs to the filament and its circuit together.

**Q.** The gate itself stores charge. Can that bypass the resistor?

**A.** Yes. Let \(C\) be all the capacitance on the filament side of the resistor. The voltage obeys

\[
C\frac{dv}{dt}=\frac{V_0-v}{R_s}-Gv.
\]

The voltage relaxes in the time \(C/(G+1/R_s)=R_sC/(1+x)\). The load line holds if \(G+1/R_s\) changes little during that time, which is at most \(R_sC\). For the opposite limit, let \(G=st\) rise so fast that recharge through \(R_s\) is negligible. Then \(dv/dt=-(st/C)v\), and

\[
v=V_0e^{-st^2/2C},\qquad P=stV_0^2e^{-st^2/C}.
\]

Setting \(dP/dt=0\) gives \(1-2st^2/C=0\), so the peak is at \(t=\sqrt{C/2s}\). This time must be much shorter than \(R_sC\). The peak power is

\[
P_{\rm peak}=V_0^2\sqrt{\frac{sC}{2e}},
\]

where \(e\) is Euler's number. It does not contain \(R_s\). Setting it equal to \(P_c\) gives \(s_c=2eP_c^2/(CV_0^4)\).

For \(C=10\) fF and 20 kΩ, \(R_sC=0.20\) ns and \(s_c=1.36\times10^6\) S/s. Recharge is not quite negligible at this ramp and raises the peak from 200 to 212 µW. The model's growth rate at \(T_c\) without a resistor is \(3.2\times10^{-4}\) S/s, more than nine orders of magnitude slower. Capacitance does not upset this example, but an abrupt breakdown could escape the resistor's protection.

**Q.** How close is this to a real high-k gate?

**A.** The regime is that of a roughly 3 nm HfO2-based stack under accelerated stress. Two volts give an average field of 6.7 MV/cm, well above normal use; in a layered stack the field also differs between layers. The growth parameters and \(T_c\) are round choices, so the times are not lifetime predictions.

The thermal resistance can be estimated. For uniform heating of an oxide column of length \(d\), area \(A\) and thermal conductivity \(\kappa\), \(T''=-P/(\kappa Ad)\). With both ends held cool, the rise is \(Pz(d-z)/(2\kappa Ad)\), or \(Pd/(8\kappa A)\) at the middle. Rough values of 5 nm radius and 1 W/(m K) give \(4.8\times10^6\) K/W, close to the chosen \(\Theta\). This assumes perfect thermal contact with the electrodes. At this size an oxide–electrode boundary resistance can dominate: 2 to 10 m²K/GW on each face, with sideways loss into the oxide included, raises \(\Theta\) to about \(1.5\)–\(3.5\times10^7\) K/W and \(R_c\) to about 15–35 kΩ. At the upper end, 20 kΩ would no longer exclude \(T_c\).

The weakest assumption is where the heat appears. The conductances are comparable with the quantum \(2e^2/h=77.5\) µS (here \(e\) is the elementary charge), so electrons may cross the oxide and release much of their energy in the electrodes. Treat each contact as an isothermal disc of radius \(b\) on a half-space, with thermal resistance \(1/(4\kappa_e b)\). Half the power enters each side, so \(\Theta=1/(8\kappa_e b)\). For 5 nm and a rough \(\kappa_e=50\) W/(m K), this is \(5\times10^5\) K/W. \(R_c\) then falls tenfold, to 0.5 kΩ. This diffusive formula needs the heat carriers' mean free path to be well below \(b\). For phonons in silicon it is not, and a ballistic 5 nm contact has a resistance several times larger, so the tenfold fall holds only in the diffusive limit.

**Q.** And if the filament widens as it grows?

**A.** Let \(\Theta\propto G^{-m}\), with \(0<m<1\). The temperature rise varies as \(x^{1-m}/(1+x)^2\). Setting its logarithmic derivative to zero,

\[
\frac{1-m}{x}=\frac{2}{1+x}
\quad\Rightarrow\quad
x=\frac{1-m}{1+m}.
\]

The limit \(m=1\) is different. It describes a uniform column that loses heat only through its ends, so that its electrical and thermal conductances both grow in proportion to its area. The rise then varies as \(1/(1+x)^2\). It is largest at the start, and if growth starts at \(x\ll1\) the resistor does not lower that largest value. For such growth the protection requires \(\Theta\) to fall more slowly than \(1/G\) while \(x\) is small. A column embedded in oxide meets this condition while it is thin, because it also loses heat sideways: in a 3 nm film the local \(m\) is about 0.5 near 1 nm radius and approaches 1 only from about 5 nm.

For \(m=1/2\), the hottest point moves from \(x=1\) to \(x=1/3\). Keeping \(\Theta=5\times10^6\) K/W at 50 µS, the largest rise at 20 kΩ is 325 K instead of 250 K, because the filament is narrower when it is hottest. At fixed \(x\), \(\Theta\propto R_s^{1/2}\) and \(P\propto1/R_s\), so the largest rise varies as \(R_s^{-1/2}\). A 1000 K rise then requires \(R_s=20(325/1000)^2\approx2.1\) kΩ.

With these choices the threshold moves from 5 to 2.1 kΩ with widening, or to 0.5 kΩ with diffusive electrode heating. The threshold with widening is proportional to the conductance at which \(\Theta\) is fixed, here 50 µS. Fixing the same \(\Theta\) at 200 µS would give 8.4 kΩ, so widening can also raise the threshold. The turnover remains in these two cases, but a resistor value for a real test needs a measured or separately calculated thermal resistance, including its change as the filament grows, a known \(T_c\), and growth slow enough for the gate to follow its load line. The numerical output lists the remaining estimates.

## Numbers as computed

```
V0 2.0 V, T0 400 K, Tc 1400 K, Theta 5.0e+06 K/W
Ea 1.00 eV, alpha 0.25 eV/V, g0 0.010 uS/s
oxide 3.0 nm, field 6.67 MV/cm
critical power Pc 200.0 uW
hard-breakdown limit Rc 5.00 kohm
initial-acceleration limit R* 50.00 kohm
Rs 0.0 kohm: HARD at 162.5 s, G 50.00 uS
Rs 1.0 kohm: HARD at 168.0 s, G 55.73 uS
Rs 4.5 kohm: HARD at 192.7 s, G 115.44 uS
Rs 5.5 kohm: SOFT, G(1 h) 1112.34 uS, G(10 yr) 5882.9 uS, hottest 1309 K
Rs 20.0 kohm: SOFT, G(1 h) 83.77 uS, G(10 yr) 736.4 uS, hottest 650 K
Rs 100.0 kohm: SOFT, G(1 h) 5.18 uS, G(10 yr) 86.3 uS, hottest 450 K
no Rs: 1/beta 1.379 uS, epsilon 0.0689
no Rs: leading time 137.9 s, series 161.9 s
detailed case Rs 20 kohm, Pmax 50.0 uW
fastest growth at G 18.02 uS, rate/g0 8.72
no-Rs failure time: G 2.51 uS, v 1.904 V, I 4.78 uA, P 9.10 uW, T 445 K, rate/g0 2.36e+00
1 h: G 83.77 uS, v 0.748 V, I 62.62 uA, P 46.81 uW, T 634 K, rate/g0 6.87e-01
1 day: G 168.63 uS, v 0.457 V, I 77.13 uA, P 35.28 uW, T 576 K, rate/g0 3.60e-02
10 yr: G 736.39 uS, v 0.127 V, I 93.64 uA, P 11.91 uW, T 460 K, rate/g0 4.80e-05
resistor removed at 1 h: P 335 uW
test conductance 1/Rs 50.0 uS
there with Rs: v 1.00 V, T 650 K; without: v 2.00 V, T 1400 K
rate/g0, neither effect: 3.16e+04
rate/g0, drive fall only: 3.98e+03
rate/g0, heating limit only: 265
rate/g0, both effects: 3.05
time to Tc, drive fall only 279.7 s
time to 50 uS, no heating and no Rs 5000 s
gate C 10 fF, Rs*C 0.20 ns, stored energy 20.0 fJ
peak P/Pmax: slow ramp (100 RsC) 1.005, fast ramp (0.0001 RsC) 171.8
ramp that reaches Pc by discharge 1.36e+06 S/s, peak with recharge 212 uW
growth rate at Tc without Rs 3.16e-04 S/s
rough inputs: radius 5 nm, k oxide 1, k electrode 50 W/(m K)
Theta estimate: oxide 4.77e+06, electrodes 5.00e+05 K/W
Rc if all heat is in electrodes 0.50 kohm
thermal delay 2.28 ps
widening (m=1/2): max rise 325 K, Rc 2.11 kohm
electronic/lattice heat conductance at 1/Rs 0.030
conductance factor for 0.05 eV activation 1.75
reverse/forward rate at 1/Rs 1.3e-04, at 10 yr 0.20
G(10 yr) with reverse events 712.2 uS
gate area 0.28 um2, leakage at 1 A/cm2 2.82 nA, its drop in Rs 0.056 mV
conductance quantum 2e2/h 77.48 uS
```
